# Third-harmonic dipole response of rotational diffusion at cubic order

## Definitions and conventions

The system is a set of identical rigid dipoles of magnitude $\mu$ that do not interact. Each sees the field

$$E(t)=E_0\cos\omega t$$

along a fixed axis. This is the field acting on the dipole; if it differs from the applied field, the conversion must be made first. There is no static bias and, until stated otherwise, no induced dipole. Inertia is neglected: the angular velocity is assumed to lose its memory in a time much shorter than $\tau$ and $1/\omega$.

Atomic units are used in the algebra; numerical energies are in eV and lengths in angstrom. The symbols are

- $\theta$, the angle between dipole and field, with $u=\cos\theta$;
- $D$, the isotropic rotational diffusion coefficient, and $\tau=1/(2D)$;
- $x=\omega\tau$, $\xi(t)=\mu E(t)/(k_BT)$ and $\xi_0=\mu E_0/(k_BT)$;
- $a_n=\langle P_n(u)\rangle$, the mean Legendre polynomials, so that $a_0=1$ and the mean dipole along the field is $\mu a_1$.

An oscillation at $k\omega$ is written $\mathrm{Re}[A_k e^{+ik\omega t}]$, where $A_k$ is a peak amplitude. The result, for the periodic steady state and at leading order in the field, is

$$p_3=\mu A_3,\qquad A_3=-\frac{\xi_0^3}{60}\,\frac{1}{(1+ix)(3+2ix)(1+3ix)}. \tag{1}$$

The factor $-\xi_0^3/60$ is independent of frequency, so the three factors in the denominator carry the whole frequency dependence.

## Diffusion equation

The energy is $-\mu E\cos\theta$, and the torque towards larger $\theta$ is $-\mu E\sin\theta$. Let $M$ be the rotational mobility and $w$ the probability per solid angle. The polar current is

$$J_\theta=-D\,\partial_\theta w-M\mu E\sin\theta\,w .$$

In a constant field the current must vanish for the Boltzmann distribution $w\propto e^{\xi\cos\theta}$, for which $\partial_\theta w=-\xi\sin\theta\,w$. This requires $D\xi=M\mu E$, hence $M=D/(k_BT)$. Conservation of probability on the sphere gives

$$\partial_t w=\frac{D}{\sin\theta}\partial_\theta\!\left[\sin\theta\left(\partial_\theta w+\xi\sin\theta\,w\right)\right]+\frac{D}{\sin^2\theta}\,\partial_\phi^2 w .$$

Integration over the azimuth $\phi$ removes the last term, because $w$ is periodic in $\phi$. Let $f(u,t)=\int w\,d\phi$, normalized by $\int_{-1}^{1}f\,du=1$. With $\partial_\theta=-\sin\theta\,\partial_u$, the square bracket becomes $-(1-u^2)(\partial_uf-\xi f)$, while the outer operator $(1/\sin\theta)\partial_\theta$ becomes $-\partial_u$. The two minus signs cancel. Since $D\tau=1/2$,

$$\tau\,\partial_t f=\tfrac12\,\partial_u\!\left[(1-u^2)(\partial_u f-\xi f)\right]. \tag{2}$$

## Moment equations

Multiply (2) by $P_n(u)$ and integrate. The boundary term vanishes because of the factor $1-u^2$:

$$\tau\dot a_n=-\tfrac12\int_{-1}^{1}(1-u^2)P_n'\,\partial_u f\,du+\tfrac{\xi}{2}\int_{-1}^{1}(1-u^2)P_n'\,f\,du .$$

A second integration by parts in the first term, with Legendre's equation $[(1-u^2)P_n']'=-n(n+1)P_n$, turns that term into $-\tfrac12n(n+1)a_n$. The second term needs the identity

$$(1-u^2)P_n'=\frac{n(n+1)}{2n+1}\,(P_{n-1}-P_{n+1}).$$

To verify it, differentiate both sides. The left gives $-n(n+1)P_n$ by Legendre's equation, and the right gives the same by $P_{n+1}'-P_{n-1}'=(2n+1)P_n$. Both sides vanish at $u=1$, so they are equal. Therefore

$$\tau\dot a_n=-\frac{n(n+1)}2\left[a_n-\frac{\xi}{2n+1}(a_{n-1}-a_{n+1})\right]. \tag{3}$$

The two equations needed are

$$\tau\dot a_1+a_1=\frac{\xi}{3}(1-a_2), \tag{4}$$

$$\tau\dot a_2+3a_2=\frac{3\xi}{5}(a_1-a_3). \tag{5}$$

Without a field, the mean dipole decays at the rate $1/\tau$ and the rank-two order at $3/\tau$. The ratio 3 comes from $n(n+1)/2$ and is a property of isotropic diffusion by small steps. The factor $1-a_2$ in (4) has a direct meaning: the mean aligning effect of the torque is proportional to $\langle\sin^2\theta\rangle=\tfrac23(1-a_2)$. Dipoles already lying along the axis are turned less effectively, and this is the source of saturation.

## Which terms enter at third order

Write $a_n=\sum_j a_n^{(j)}$, where $a_n^{(j)}$ is of order $\xi_0^j$. At order zero the steady state is isotropic, so $a_n^{(0)}=0$ for $n\ge1$. Equation (3) then links $a_n^{(j)}$ to $a_{n\pm1}^{(j-1)}$, because the drive contains one factor $\xi$. Starting from $a_0=1$, each power of the field changes the rank by one. Two consequences follow:

- $a_n^{(j)}=0$ for $j<n$, since at least $n$ steps are needed to reach rank $n$;
- $a_n^{(j)}=0$ if $n+j$ is odd.

Thus $a_3$ starts at third order. In (5) it is multiplied by $\xi$ and changes $a_2$ first at fourth order, and $a_1$ first at fifth. It can be dropped here without approximation at cubic order.

At each order the equation is linear with a positive decay rate. A source consisting of a periodic part and a decaying part produces a solution of the same kind, so initial conditions are forgotten and the periodic part remains.

## Solution order by order

Two rules suffice. First, if $\tau\dot y+ry=\mathrm{Re}[Se^{ik\omega t}]$, the periodic solution has amplitude $S/(r+ikx)$. Second, the product of two real oscillations is

$$\xi_0\cos\omega t\;\mathrm{Re}[Ae^{ik\omega t}]=\frac{\xi_0}{2}\mathrm{Re}\!\left[Ae^{i(k+1)\omega t}+Ae^{i(k-1)\omega t}\right]. \tag{6}$$

Multiplying an oscillating term by the field gives each of the two new frequencies the factor $1/2$; for a constant ($k=0$) the two terms coincide and add to weight one.

**First order.** Equation (4) with $a_2=0$ has the source $(\xi_0/3)\cos\omega t$. With $r=1$ and $k=1$,

$$A_1=\frac{\xi_0}{3(1+ix)}. \tag{7}$$

**Second order.** The source in (5) is $(3/5)\xi a_1^{(1)}$. By (6) it has a part at $2\omega$ and a constant part. Write $a_2^{(2)}=B_0+\mathrm{Re}[B_2e^{2i\omega t}]$. For the oscillating part $r=3$ and $k=2$:

$$B_2=\frac{1}{3+2ix}\cdot\frac35\cdot\frac{\xi_0}{2}\cdot\frac{\xi_0}{3(1+ix)}=\frac{\xi_0^2}{10(1+ix)(3+2ix)}. \tag{8}$$

For the constant part, $3B_0=\tfrac35\cdot\tfrac{\xi_0}{2}\,\mathrm{Re}A_1$. Since $\mathrm{Re}[1/(1+ix)]=1/(1+x^2)$,

$$B_0=\frac{\xi_0^2}{30(1+x^2)}. \tag{9}$$

**Third order at $3\omega$.** The source in (4) is now $-(\xi/3)a_2^{(2)}$. The constant $B_0$ times the field oscillates at $\omega$, so the $3\omega$ source comes from $B_2$ and equals $-\tfrac13\cdot\tfrac{\xi_0}{2}B_2=-\xi_0B_2/6$. With $r=1$ and $k=3$,

$$A_3=-\frac{\xi_0}{6}\,\frac{B_2}{1+3ix}=-\frac{\xi_0^3}{60}\,\frac{1}{(1+ix)(3+2ix)(1+3ix)} ,$$

which is (1). The factors record the sequence of responses: the dipole follows at $\omega$, the rank-two order follows at $2\omega$ with its threefold rate, and the dipole follows again at $3\omega$.

## The cubic correction at the fundamental

The proportionality in (1) belongs to the third harmonic and must not be carried over to the nonlinear part of the response at $\omega$. There both parts of $a_2^{(2)}$ contribute, $B_0$ with weight one and $B_2$ with weight one half:

$$\delta A_1=-\frac{\xi_0}{3(1+ix)}\left(B_0+\frac{B_2}{2}\right).$$

The bracket is put over a common denominator with $1+x^2=(1+ix)(1-ix)$:

$$\frac{1}{30(1+x^2)}+\frac{1}{20(1+ix)(3+2ix)}=\frac{2(3+2ix)+3(1-ix)}{60(1+x^2)(3+2ix)}=\frac{9+ix}{60(1+x^2)(3+2ix)} .$$

Hence

$$\delta A_1=-\frac{\xi_0^3}{180}\,\frac{9+ix}{(1+ix)(1+x^2)(3+2ix)},\qquad \frac{A_3}{\delta A_1}=\frac{3(1+x^2)}{(1+3ix)(9+ix)} . \tag{10}$$

The ratio is $1/3$ at low frequency and tends to $-1$ at high frequency, so the two spectra have different shapes.

## Modulus, phase and limits

Multiplying out, $(1+ix)(1+3ix)=1-3x^2+4ix$, and multiplication by $3+2ix$ gives

$$(1+ix)(3+2ix)(1+3ix)=3-17x^2+i(14x-6x^3). \tag{11}$$

The real part of $A_3$ vanishes at $x=\sqrt{3/17}\approx0.420$ and the imaginary part at $x=\sqrt{7/3}\approx1.528$, apart from the trivial zero at $x=0$. The modulus and the continuous phase are

$$|A_3|=\frac{\xi_0^3}{60\sqrt{(1+x^2)(9+4x^2)(1+9x^2)}},\qquad \varphi=\pi-\arctan x-\arctan\frac{2x}{3}-\arctan3x .$$

Each factor under the root grows with $x$, so the modulus falls monotonically. In this model the modulus of the third harmonic has no peak at finite frequency, although its real and imaginary parts, taken separately, do.

**Low frequency.** Equation (11) gives $A_3\approx-(\xi_0^3/180)(1-\tfrac{14}{3}ix)$. The lag $14x/3$ equals $3\omega$ times a delay of $14\tau/9$. The modulus relative to its static value is $1-\tfrac{47}{9}x^2$ to second order, since the squared factors contribute $1+\tfrac49+9=\tfrac{94}{9}$.

**High frequency.** The product tends to $6(ix)^3=-6ix^3$, so

$$A_3\to-\frac{i\,\xi_0^3}{360\,x^3},\qquad \frac{|A_3|}{|A_3(0)|}\to\frac{1}{2x^3}.$$

The phase tends to $-90^\circ$, but slowly: the remaining angle is approximately $(1+\tfrac32+\tfrac13)/x=17/(6x)$ radians. At $x=5$ this estimate is $32^\circ$, in accord with the calculated phase of $-58.2^\circ$. The limit has physical content only while $1/\omega$ remains long compared with the memory time of the angular velocity; beyond that, inertia invalidates (2).

## Static check and range of validity

For a slowly varying field the distribution follows $e^{\xi u}$, and $a_1$ is the Langevin function $L(\xi)=\coth\xi-1/\xi$. Differentiation and elimination of $\coth\xi=L+1/\xi$ give $L'=1-L^2-2L/\xi$. Inserting $L=c_1\xi+c_3\xi^3+c_5\xi^5+\dots$ and comparing powers:

- $c_1=1-2c_1$, so $c_1=1/3$;
- $3c_3=-c_1^2-2c_3$, so $c_3=-1/45$;
- $5c_5=-2c_1c_3-2c_5$, so $c_5=2/945$.

The $\cos3\omega t$ parts of $\cos^3\omega t$ and $\cos^5\omega t$ have coefficients $1/4$ and $5/16$. Therefore

$$A_3(\omega\to0)=-\frac{\xi_0^3}{180}\left(1-\frac{5\xi_0^2}{42}+\dots\right). \tag{12}$$

The leading term agrees with (1) at $x=0$. The second term measures the error of the cubic formula. At $\xi_0=0.3$ it predicts a ratio of $0.9893$ to the cubic value; quadrature of the full Langevin function gives $0.9894$. At $\xi_0=1$ the static correction is about eleven percent, and (1) is no longer a quantitative formula.

## Effect of an induced dipole

Suppose the molecule also has an anisotropic polarizability, larger by $\Delta\alpha$ along the dipole axis than across it. The energy gains $-\tfrac12\Delta\alpha E^2u^2$, apart from a term independent of angle. In (2), $\xi$ is then replaced by $\xi+2\kappa u$, with $\kappa=\Delta\alpha E^2/(2k_BT)=\kappa_0\cos^2\omega t$.

In the isotropic state $f=1/2$, the new source for $a_2$ is

$$\tfrac12\int_{-1}^{1}(1-u^2)(3u)(2\kappa u)\tfrac12\,du=\frac{3\kappa}{2}\left(\frac23-\frac25\right)=\frac{2\kappa}{5}.$$

The $2\omega$ amplitude of $\kappa$ is $\kappa_0/2$, so $B_2$ gains $\kappa_0/[5(3+2ix)]$. The new source for $a_1$ is $\kappa\langle u-u^3\rangle$, which equals $\tfrac25\kappa a_1$ at this order because $u^3=(3P_1+2P_3)/5$. Its $3\omega$ amplitude is $\tfrac25\cdot\tfrac12\cdot\tfrac{\kappa_0}{2}A_1=\kappa_0A_1/10$. Together the two contributions change $A_3$ by

$$\Delta A_3=\frac{\xi_0\kappa_0}{30(1+3ix)}\left[\frac{1}{1+ix}-\frac{1}{3+2ix}\right]=\frac{\xi_0\kappa_0}{30}\,\frac{2+ix}{(1+ix)(3+2ix)(1+3ix)} .$$

The numerator $2+ix$ breaks the simple proportionality. The induced moment itself adds a further term, $\tfrac23\Delta\alpha E\,a_2$, to the measured dipole at $3\omega$. Equation (1) therefore gives only the part of the $3\omega$ signal that is independent of $\Delta\alpha$. Even the signal of the permanent dipole is changed, by $\mu\,\Delta A_3$, unless $\Delta\alpha$ is negligible. This extension is derived here but was not included in the numerical checks.

## Worked example

The parameters are round model values: $\mu=1.0\ e$Å, $k_BT=0.025$ eV, $E_0=0.0025$ V/Å, $\hbar/\tau=1.0\times10^{-4}$ eV and $\hbar\omega=5.0\times10^{-5}$ eV. The field amplitude corresponds to 25 MV/m and the frequency to about 12 GHz. Dielectric heating and breakdown, which can limit a measurement under such conditions, are not part of the model. Then

$$\xi_0=\frac{1.0\times0.0025}{0.025}=0.100,\qquad x=\frac{5.0\times10^{-5}}{1.0\times10^{-4}}=0.500 .$$

The linear amplitude is $A_1=0.1/[3(1+0.5i)]=(2.667-1.333i)\times10^{-2}$. At second order, $(1+0.5i)(3+i)=2.5+2.5i$, so

$$B_2=\frac{0.01}{10(2.5+2.5i)}=(2.0-2.0i)\times10^{-4},\qquad B_0=\frac{0.01}{30\times1.25}=2.667\times10^{-4}.$$

Multiplication by the last factor, $1+1.5i$, gives $-1.25+6.25i$, in agreement with (11). Thus

$$A_3=-\frac{10^{-3}}{60(-1.25+6.25i)}=(0.513+2.564i)\times10^{-6}.$$

The dipole amplitude has modulus $|p_3|=2.615\times10^{-6}\ e$Å, or $4.941\times10^{-6}$ atomic units, and phase $78.7^\circ$. It is about $9\times10^{-5}$ of the linear amplitude, whose modulus is $2.981\times10^{-2}$ in units of $\mu$. This ratio counts only the orientational linear response. In a sample dilute enough for independent dipoles, the vacuum and the solvent add a larger linear signal: at 0.1 mol/L in a solvent of permittivity 2.3, with no local-field correction, the third harmonic is about $5\times10^{-6}$ of the total displacement. The distortion of the detection chain at $3\omega$ must lie well below the ratio to the total signal.

The cubic correction at the fundamental is $(-8.44+7.56i)\times10^{-6}$, with modulus $1.133\times10^{-5}$. The ratio of moduli, $0.231$, lies below the static value $1/3$, as (10) gives at $x=0.5$.

The diffusion equation (2), solved on a grid at the full field, gives $|A_3|=2.613\times10^{-6}$. The complex amplitude differs from the cubic formula by about $7.6\times10^{-4}$ of the modulus on the 400-cell grid; about $2\times10^{-5}$ of this is grid error, and the converged difference is $7.4\times10^{-4}$. This is close to the modulus of the relative fifth-order correction, $7.4\times10^{-4}$, extracted from grid solutions at other field strengths. In the static limit (12) would give $1.2\times10^{-3}$, so the correction is smaller at this frequency.

For six frequencies between $x=0.1$ and $x=5$, the cubic coefficient extracted from grid solutions at several field strengths agrees with (1) to within $3.1\times10^{-5}$, relative to the formula. These solutions do not use the moment equations. A time integration at $\xi_0=0.3$, $x=1$, started from a non-equilibrium distribution, reaches the periodic solution on the same grid; it differs from (1) by $0.6$ percent, a difference that contains both higher field orders (0.35 percent in the converged solution) and the error of a coarser grid. The values are listed in the numerical output.

## Notes for implementation

**Time origin.** The phase in (1) refers to a cosine field. A shift of the field phase by $\delta$ multiplies $A_3$ by $e^{3i\delta}$. For $E=E_0\sin\omega t$, $\delta=-\pi/2$ and the factor is $+i$. The low-frequency signal is then $+(\xi_0^3/180)\sin3\omega t$: its sign is opposite to that of the cosine case. With the convention $e^{-i\omega t}$, $A_3$ is replaced by its complex conjugate.

**Amplitudes.** If root-mean-square values are used for both field and response, $E_0^3=2\sqrt2\,E_{\rm rms}^3$ and $p_{3,\rm rms}=|p_3|/\sqrt2$. The numerical factor $1/60$ becomes $1/30$.

**Susceptibility.** For number density $N$ the polarization amplitude is $Np_3$. If the cubic susceptibility is defined so that a static field gives $P^{(3)}=\chi_3E^3$, the $3\omega$ amplitude is $\chi_3E_0^3/4$, and

$$\chi_3(3\omega)=-\frac{N\mu^4}{15(k_BT)^3}\,\frac{1}{(1+ix)(3+2ix)(1+3ix)} .$$

A definition without the factor $1/4$ changes the prefactor accordingly.

**Static bias.** A $3\omega$ signal needs at least three factors of the alternating field, and $a_1$ contains odd total orders only. A weak bias $E_b$ therefore changes the $3\omega$ signal first by terms of order $E_0^3E_b^2$. It also creates a signal at $2\omega$, of order $E_0^2E_b$, which must be separated in the detection.

**Determining $\tau$.** At cubic order the phase gives $\tau$ without knowledge of $\mu$, $N$ or the field amplitude, provided it is measured relative to the field acting on the dipole; a complex local-field factor would shift it relative to the applied field. At the frequency where the third harmonic is $90^\circ$ ahead of $\cos3\omega t$, $\tau=\sqrt{3/17}/\omega$. A second reading, at zero phase, must give $\tau=\sqrt{7/3}/\omega$. Higher field orders move the two zeros by different amounts: in $x$ by $0.3$ and $0.1$ percent at $\xi_0=0.3$, and by $2.9$ and $1.3$ percent at $\xi_0=1$. If the two values, extrapolated to weak field, disagree beyond the phase error, at least one assumption of the model does not hold for the sample.

## Numbers as computed

```
TESTS
field-free rates times tau: 0.0000 1.0000 3.0000 6.0000
largest relative error of third-harmonic formula: 3.1e-05
time integration, xi0 = 0.3, x = 1.0:
  third harmonic from time integration: 2.4059e-05 +1.3814e-05 i, modulus 2.7743e-05 
  third-order formula: 2.4231e-05 +1.3846e-05 i, modulus 2.7908e-05 
  relative difference: 0.0063
static 3rd harmonic / third-order value, xi0 = 0.3: 0.98939
EXAMPLE
dipole mu: 1.0 e*angstrom
thermal energy kB*T: 0.025 eV
field amplitude E0: 0.0025 V/angstrom
hbar/tau: 1.0e-04 eV
hbar*omega: 5.0e-05 eV
xi0 = mu*E0/(kB*T): 0.100
x = omega*tau: 0.500
linear <P1> amplitude at omega: 2.6667e-02 -1.3333e-02 i, modulus 2.9814e-02 
<P2> amplitude at 2 omega: 2.0000e-04 -2.0000e-04 i, modulus 2.8284e-04 
constant part of <P2>: 2.6667e-04
cubic correction to <P1> at omega: -8.4444e-06 +7.5556e-06 i, modulus 1.1331e-05 
<P1> amplitude A3 at 3 omega: 5.1282e-07 +2.5641e-06 i, modulus 2.6149e-06 
same from grid solution at full field: 5.1165e-07 +2.5625e-06 i, modulus 2.6131e-06 
dipole amplitude p3: 5.1282e-07 +2.5641e-06 i, modulus 2.6149e-06 e*angstrom
modulus of p3 in atomic units: 4.9414e-06 e*a0
phase of p3: 78.69 degrees
fifth-order relative correction to A3: modulus 7.4e-04
TABLE: x, hbar*omega (eV), |A3|/static, phase (deg), grid |A3|/static
0.1000  1.000e-05  0.95096    153.78  0.95093
0.4201  4.201e-05  0.55184     90.00  0.55182
0.5000  5.000e-05  0.47068     78.69  0.47066
1.0000  1.000e-04  0.18605     29.74  0.18605
1.5275  1.528e-04  0.08182     -0.00  0.08182
5.0000  5.000e-04  0.00375    -58.18  0.00375
```
